# Gallium-polar GaN need not end in gallium: a numerical check

```python
"""
Result under test: the polarity of wurtzite GaN is fixed by the direction of
its c-parallel Ga-to-N bonds, whereas the outermost atoms are selected by the
growth conditions.  For a surface structure i, per 1x1 site,
    omega_i = epsilon_i - x_i * delta_mu
epsilon_i : energy relative to the bare Ga-polar surface at delta_mu = 0 (eV)
x_i       : added Ga atoms minus added N atoms per site
delta_mu  : Ga chemical potential relative to liquid Ga (eV)
    delta_mu = k T ln(p/p0) + L (1 - T/T0)
p : effective Ga pressure; p0 : liquid-Ga vapour pressure at T0;
L : vaporization enthalpy.  Lengths are in nm.
Surface energies and material data are rough model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_EV = const.k / const.e
A, C, U = 0.319, 5.19 / 10, 0.377
A1 = np.array([A, 0.0])
A2 = np.array([-A / 2, A * np.sqrt(3) / 2])
SITES = [(1 / 3, 2 / 3), (2 / 3, 1 / 3)]
HOLLOW = (0.0, 0.0)
VALENCE = {"Ga": 3, "N": 5, "H": 1, "X": 0.75}
ORBITALS = {"Ga": 4, "N": 4, "H": 1, "X": 1}
CUTOFF = {frozenset(("Ga", "N")): 0.21, frozenset(("Ga",)): 0.26,
          frozenset(("N", "H")): 0.12, frozenset(("Ga", "H")): 0.17,
          frozenset(("N", "X")): 0.12}


def place(symbol, site, z, cells=None):
    """Atoms at one type of lateral site in a 2x2 surface cell."""
    if cells is None:
        cells = [(i, j) for i in range(2) for j in range(2)]
    atoms = []
    for i, j in cells:
        xy = (site[0] + i) * A1 + (site[1] + j) * A2
        atoms.append((symbol, np.array([xy[0], xy[1], z])))
    return atoms


def film(layers, passivated=True):
    """Ga-polar film; X is a 3/4-electron cap on each bottom N atom."""
    atoms = []
    for k in range(layers):
        z_n = (k - 1) * C / 2 + U * C
        atoms += place("N", SITES[(k - 1) % 2], z_n)
        atoms += place("Ga", SITES[k % 2], k * C / 2)
        if k == 0 and passivated:
            atoms += place("X", SITES[(k - 1) % 2], z_n - 0.10)
    return atoms


def analyse(atoms):
    """Return bond number, coordination numbers and polarity."""
    coordination = np.zeros(len(atoms), dtype=int)
    bonds, directions = 0, []
    for i in range(len(atoms)):
        for j in range(i + 1, len(atoms)):
            limit = CUTOFF.get(frozenset((atoms[i][0], atoms[j][0])), 0)
            for m in range(-2, 3):
                for n in range(-2, 3):
                    d = atoms[j][1] - atoms[i][1]
                    d = d + np.append(2 * m * A1 + 2 * n * A2, 0.0)
                    if d @ d < limit**2:
                        bonds += 1
                        coordination[[i, j]] += 1
                        pair = (atoms[i][0], atoms[j][0])
                        if set(pair) == {"Ga", "N"} and np.hypot(*d[:2]) < 0.01:
                            directions.append(np.sign(d[2]) *
                                              (1 if pair[0] == "Ga" else -1))
    assert len(set(directions)) == 1
    return bonds, coordination, int(directions[0])


def top_atom(atoms):
    return max(range(len(atoms)), key=lambda i: atoms[i][1][2])


def electron_surplus(atoms):
    """Electrons per site left after filling bonds and N lone pairs."""
    bonds, coordination, _ = analyse(atoms)
    lone = 0
    for (symbol, _), number in zip(atoms, coordination):
        assert number <= ORBITALS[symbol]
        if symbol == "N":
            lone += 4 - number
    return (sum(VALENCE[s] for s, _ in atoms) - 2 * bonds - 2 * lone) / 4


# Crystal direction versus termination
LAYERS = 4
Z_TOP = (LAYERS - 1) * C / 2
TOP_SITE, BELOW_SITE = SITES[(LAYERS - 1) % 2], SITES[LAYERS % 2]
bare = film(LAYERS)
cut_lower = [x for x in bare if x[1][2] < Z_TOP - 0.01]
flipped = [(s, r * np.array([1, -1, -1])) for s, r in film(LAYERS, False)]
z_flip = max(r[2] for _, r in flipped)
flipped_cut = [x for x in flipped if x[1][2] < z_flip - 0.01]
geometry = {}
for name, atoms, expected in [
        ("Ga-polar, upper cut", bare, ("Ga", 1, 1)),
        ("Ga-polar, lower cut", cut_lower, ("N", 3, 1)),
        ("N-polar, upper cut", flipped, ("N", 1, -1)),
        ("N-polar, lower cut", flipped_cut, ("Ga", 3, -1))]:
    _, coord, polarity = analyse(atoms)
    top = top_atom(atoms)
    geometry[name] = (atoms[top][0], int(4 - coord[top]), polarity)
    assert geometry[name] == expected

# Electron counting on explicit atomic structures
one = [(0, 0)]
h_ga = np.sqrt(0.25**2 - A**2 / 3)
h_n = np.sqrt(0.195**2 - A**2 / 3)
ga_adatom = bare + place("Ga", BELOW_SITE, Z_TOP + h_ga, one)
n_adatom = bare + place("N", HOLLOW, Z_TOP + h_n, one)
n_layer = bare + place("N", TOP_SITE, Z_TOP + U * C)
amine = list(n_layer)
for index, (_, r) in enumerate(n_layer[-4:]):
    for angle in np.deg2rad([90, 210, 330])[:(3 if index == 0 else 2)]:
        shift = [0.094 * np.cos(angle), 0.094 * np.sin(angle), 0.034]
        amine.append(("H", r + np.array(shift)))
structures = {"bare": bare, "1/4 Ga adatoms": ga_adatom,
              "1/4 N adatoms": n_adatom, "full N layer": n_layer,
              "3 NH2 + 1 NH3": amine}
surplus = {name: electron_surplus(s) for name, s in structures.items()}
for name, value in zip(structures, [3 / 4, 0, 0, -9 / 4, 0]):
    assert abs(surplus[name] - value) < 1e-12
    assert analyse(structures[name])[2] == 1
all_cells = [(0, 0), (0, 1), (1, 0), (1, 1)]
for count in range(1, 5):
    hydrogenated = bare + place("H", TOP_SITE, Z_TOP + 0.155,
                                all_cells[:count])
    assert abs(electron_surplus(hydrogenated) - (3 / 4 - count / 4)) < 1e-12

# Bulk diffraction identifies polarity even below a Ga bilayer
F_GA, F_N, DIFFRACTION_LAYERS = 20 + 4j, 5.0, 200
k_layer = np.arange(DIFFRACTION_LAYERS)
z_ga, z_n = k_layer * C / 2, (k_layer - 1) * C / 2 + U * C


def asymmetry(orientation, bilayer):
    intensity = []
    for sign in (1, -1):
        q = sign * orientation * 4 * np.pi / C
        amplitude = np.sum(F_GA * np.exp(1j * q * z_ga)
                           + F_N * np.exp(1j * q * z_n))
        if bilayer:
            edge = z_ga[-1] if orientation == 1 else z_n[0]
            for height, coverage in ((0.24, 1), (0.47, 4 / 3)):
                amplitude += coverage * F_GA * np.exp(
                    1j * q * (edge + orientation * height))
        intensity.append(abs(amplitude)**2)
    return (intensity[0] - intensity[1]) / sum(intensity)


phi = 4 * np.pi * U
asym_formula = (2 * F_N * F_GA.imag * np.sin(phi) /
                (abs(F_GA)**2 + F_N**2 + 2 * F_N * F_GA.real * np.cos(phi)))
asym_bare, asym_covered = asymmetry(1, False), asymmetry(1, True)
asym_n_polar = asymmetry(-1, True)
assert abs(asym_bare - asym_formula) < 1e-10
assert asym_bare * asym_covered > 0 and asym_bare * asym_n_polar < 0

# Surface energies: derived expression versus total-energy definition
names = ["bare", "N adatoms", "Ga adatoms", "Ga bilayer"]
epsilon = np.array([0.0, -0.2, -0.6, -1.0])
excess = np.array([0.0, -1 / 4, 1 / 4, 1 + 4 / 3])
FORMATION = -1.2


def omega(delta_mu):
    return epsilon - excess * delta_mu


def omega_from_atoms(delta_mu):
    """Films of unequal thickness, 12 sites, arbitrary energy zeros."""
    e_ga, e_gan, e_faces = -3.0, -12.3, 7.0
    mu_ga = e_ga + delta_mu
    mu_n = e_gan - mu_ga
    values = []
    for index, layers in enumerate((4, 6, 5, 7)):
        atoms = film(layers)
        energy = e_faces + 12 * layers * e_gan + 12 * epsilon[index]
        if index == 1:
            atoms += place("N", HOLLOW, 9.0, one)
            energy += 3 * (e_gan - e_ga)
        if index == 2:
            atoms += place("Ga", HOLLOW, 9.0, one)
            energy += 3 * e_ga
        n_ga = 3 * sum(s == "Ga" for s, _ in atoms)
        n_n = 3 * sum(s == "N" for s, _ in atoms)
        if index == 3:
            n_ga += 12 + 16
            energy += 28 * e_ga
        values.append((energy - n_ga * mu_ga - n_n * mu_n) / 12)
    return np.array(values) - values[0]


for trial in (-1.1, -0.5, -0.1):
    assert np.allclose(omega(trial), omega_from_atoms(trial), atol=1e-10)


def boundary(i, j):
    return (epsilon[i] - epsilon[j]) / (excess[i] - excess[j])


b_n, b_bi = boundary(1, 2), boundary(2, 3)
mu_grid = np.linspace(FORMATION, 0, 24001)
winner = np.array([np.argmin(omega(x)) for x in mu_grid])
jumps = np.flatnonzero(np.diff(winner))
assert list(winner[np.r_[0, jumps + 1]]) == [1, 2, 3]
assert np.allclose(mu_grid[jumps], [b_n, b_bi], atol=1e-4)

# Growth conditions
T0, P0, LATENT, P_RUN = 1000.0, 5e-6, 2.8, 2.5e-6
KT = K_EV * T0
MASS = 69.7 * const.atomic_mass
SITE_DENSITY = 2 / (np.sqrt(3) * (A * 1e-9)**2)


def delta_mu(temperature, pressure):
    return (K_EV * temperature * np.log(pressure / P0)
            + LATENT * (1 - temperature / T0))


def delta_mu_integrated(temperature, pressure):
    log_peq = np.log(P0) + quad(lambda t: LATENT / (K_EV * t**2),
                                T0, temperature)[0]
    return K_EV * temperature * (np.log(pressure) - log_peq)


def switch_temperature(level):
    return (LATENT - level) / (LATENT / T0 - K_EV * np.log(P_RUN / P0))


switches = [switch_temperature(x) for x in (0.0, b_bi, b_n)]
roots = [brentq(lambda t: delta_mu_integrated(t, P_RUN), 800, 1400)]
for i, j in ((2, 3), (1, 2)):
    roots.append(brentq(lambda t: np.subtract(
        *omega_from_atoms(delta_mu_integrated(t, P_RUN))[[i, j]]), 800, 1400))
assert np.allclose(switches, roots, atol=1e-5)
assert switches[0] < switches[1] < switches[2]


def flux_ml(pressure):
    """Impingement rate at T0 in monolayers per second."""
    return (pressure * const.torr / np.sqrt(2 * np.pi * MASS * const.k * T0)
            / SITE_DENSITY)


speed = np.sqrt(const.k * T0 / MASS)
mean_normal = speed * quad(lambda v: v * np.exp(-v**2 / 2)
                           / np.sqrt(2 * np.pi), 0, 12)[0]
flux_numeric = P0 * const.torr / (const.k * T0) * mean_normal / SITE_DENSITY
assert abs(flux_numeric / flux_ml(P0) - 1) < 1e-8

p_n, p_bi = P0 * np.exp(b_n / KT), P0 * np.exp(b_bi / KT)
loss = excess[3] - excess[2]
desorption_time = loss / flux_ml(p_bi)
pressures = [P_RUN, 1e-8, 1e-10]
chosen = [int(np.argmin(omega(delta_mu(T0, p)))) for p in pressures]
assert chosen == [3, 2, 1]

# Nitrogen gas reservoir: rigid rotor and harmonic vibration
ROT = 2.0 * 100 * const.h * const.c / const.e
VIB = 2360 * 100 * const.h * const.c / const.e
J = np.arange(400)
rot_sum = np.sum((2 * J + 1) * np.exp(-ROT * J * (J + 1) / KT)) / 2
assert abs(rot_sum / (KT / (2 * ROT)) - 1) < 0.01


def nitrogen_mu(pressure):
    mass = 28 * const.atomic_mass
    wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T0)
    translation = const.k * T0 / (pressure * const.torr * wavelength**3)
    vibration = 1 / (1 - np.exp(-VIB / KT))
    return -KT * np.log(translation * rot_sum * vibration) / 2


# Rough sizes of neglected effects
ENERGY_ERROR, FREQUENCY_RATIO = 0.1, 1.5
shift_n = ENERGY_ERROR / (excess[2] - excess[1])
shift_bi = ENERGY_ERROR / loss
entropy_bound = -KT * (0.25 * np.log(0.25) + 0.75 * np.log(0.75))
vibration_size = 3 * KT * np.log(FREQUENCY_RATIO)

print(f"Lattice inputs: a={A:.3f} nm, c={C:.3f} nm, u={U:.3f}")
print(f"Surface site density: {SITE_DENSITY / 1e4:.3e} cm^-2")
for name, (atom, dangling, polarity) in geometry.items():
    print(f"{name}: top {atom}, dangling/atom {dangling}, polarity {polarity:+d}")
for name, value in surplus.items():
    print(f"Electron surplus, {name}: {value:+.2f} per site")
print(f"Scattering inputs: f_Ga={F_GA}, f_N={F_N} electrons")
print(f"Diffraction film thickness: {DIFFRACTION_LAYERS * C / 2:.1f} nm")
print(f"0002 asymmetry, bare Ga-polar: {asym_bare:+.4f}")
print(f"0002 asymmetry, Ga-polar + bilayer: {asym_covered:+.4f}")
print(f"0002 asymmetry, N-polar + bilayer: {asym_n_polar:+.4f}")
for name, energy, x in zip(names, epsilon, excess):
    print(f"Input {name}: epsilon={energy:+.2f} eV/site, x={x:+.4f}")
print(f"Bilayer top-layer mean spacing: {A * np.sqrt(3 / 4):.3f} nm")
print(f"GaN formation energy input: {FORMATION:.2f} eV per formula unit")
print(f"N-adatom/Ga-adatom boundary: {b_n:.3f} eV")
print(f"Ga-adatom/bilayer boundary: {b_bi:.3f} eV")
print(f"Reference temperature: {T0:.0f} K; kT={KT:.5f} eV")
print(f"Liquid-Ga pressure input: {P0:.2e} Torr; L={LATENT:.2f} eV")
print(f"N-adatom/Ga-adatom boundary pressure: {p_n:.2e} Torr")
print(f"Ga-adatom/bilayer boundary pressure: {p_bi:.2e} Torr")
for pressure, index in zip(pressures, chosen):
    level = delta_mu(T0, pressure)
    print(f"At {pressure:.1e} Torr: delta_mu={level:.3f} eV, {names[index]}")
    print("  omega bare,N,Ga,bilayer (eV/site): "
          + ", ".join(f"{v:.3f}" for v in omega(level)))
print(f"Excess Ga flux at {P_RUN:.1e} Torr: {flux_ml(P_RUN):.3f} ML/s")
print(f"Droplet limit at this pressure: {switches[0]:.1f} K")
print(f"Bilayer-to-Ga-adatom temperature: {switches[1]:.1f} K")
print(f"Ga-to-N-adatom temperature (extrapolated): {switches[2]:.1f} K")
print(f"Bilayer desorption flux at 1000 K: {flux_ml(p_bi):.4f} ML/s")
print(f"Ga lost: {loss:.3f} ML; desorption time: {desorption_time:.1f} s")
print(f"Assumed surface-energy error: {ENERGY_ERROR:.2f} eV/site")
print(f"Resulting N/Ga-adatom boundary shift: {shift_n:.3f} eV")
print(f"  pressure factor: {np.exp(shift_n / KT):.1f}")
print(f"Resulting adatom/bilayer boundary shift: {shift_bi:.3f} eV")
print(f"  pressure factor: {np.exp(shift_bi / KT):.2f}")
print(f"Adatom configurational free-energy bound: {entropy_bound:.3f} eV/site")
print(f"  bilayer boundary shift bound: {entropy_bound / loss:.3f} eV")
print(f"Vibrational size, frequency ratio 1.5: {vibration_size:.3f} eV/adatom")
print(f"Thermal width, N/Ga, 4-site patch: {KT / 2:.3f} eV")
print(f"Thermal width, Ga/bilayer, 12-site patch: {KT / (12 * loss):.4f} eV")
for pressure in (760.0, 1e-5):
    mu_n2 = nitrogen_mu(pressure)
    print(f"N2 at {pressure:.1e} Torr: delta_mu_N={mu_n2:.2f} eV, "
          f"Ga limit={FORMATION - mu_n2:+.2f} eV")
print("success")
```

Running it gives:

```
Lattice inputs: a=0.319 nm, c=0.519 nm, u=0.377
Surface site density: 1.135e+15 cm^-2
Ga-polar, upper cut: top Ga, dangling/atom 1, polarity +1
Ga-polar, lower cut: top N, dangling/atom 3, polarity +1
N-polar, upper cut: top N, dangling/atom 1, polarity -1
N-polar, lower cut: top Ga, dangling/atom 3, polarity -1
Electron surplus, bare: +0.75 per site
Electron surplus, 1/4 Ga adatoms: +0.00 per site
Electron surplus, 1/4 N adatoms: +0.00 per site
Electron surplus, full N layer: -2.25 per site
Electron surplus, 3 NH2 + 1 NH3: +0.00 per site
Scattering inputs: f_Ga=(20+4j), f_N=5.0 electrons
Diffraction film thickness: 51.9 nm
0002 asymmetry, bare Ga-polar: -0.0897
0002 asymmetry, Ga-polar + bilayer: -0.0888
0002 asymmetry, N-polar + bilayer: +0.0887
Input bare: epsilon=+0.00 eV/site, x=+0.0000
Input N adatoms: epsilon=-0.20 eV/site, x=-0.2500
Input Ga adatoms: epsilon=-0.60 eV/site, x=+0.2500
Input Ga bilayer: epsilon=-1.00 eV/site, x=+2.3333
Bilayer top-layer mean spacing: 0.276 nm
GaN formation energy input: -1.20 eV per formula unit
N-adatom/Ga-adatom boundary: -0.800 eV
Ga-adatom/bilayer boundary: -0.192 eV
Reference temperature: 1000 K; kT=0.08617 eV
Liquid-Ga pressure input: 5.00e-06 Torr; L=2.80 eV
N-adatom/Ga-adatom boundary pressure: 4.65e-10 Torr
Ga-adatom/bilayer boundary pressure: 5.39e-07 Torr
At 2.5e-06 Torr: delta_mu=-0.060 eV, Ga bilayer
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.215, -0.585, -0.861
At 1.0e-08 Torr: delta_mu=-0.536 eV, Ga adatoms
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.334, -0.466, 0.250
At 1.0e-10 Torr: delta_mu=-0.932 eV, N adatoms
  omega bare,N,Ga,bilayer (eV/site): 0.000, -0.433, -0.367, 1.176
Excess Ga flux at 2.5e-06 Torr: 0.293 ML/s
Droplet limit at this pressure: 979.1 K
Bilayer-to-Ga-adatom temperature: 1046.3 K
Ga-to-N-adatom temperature (extrapolated): 1258.9 K
Bilayer desorption flux at 1000 K: 0.0632 ML/s
Ga lost: 2.083 ML; desorption time: 33.0 s
Assumed surface-energy error: 0.10 eV/site
Resulting N/Ga-adatom boundary shift: 0.200 eV
  pressure factor: 10.2
Resulting adatom/bilayer boundary shift: 0.048 eV
  pressure factor: 1.75
Adatom configurational free-energy bound: 0.048 eV/site
  bilayer boundary shift bound: 0.023 eV
Vibrational size, frequency ratio 1.5: 0.105 eV/adatom
Thermal width, N/Ga, 4-site patch: 0.043 eV
Thermal width, Ga/bilayer, 12-site patch: 0.0034 eV
N2 at 7.6e+02 Torr: delta_mu_N=-1.03 eV, Ga limit=-0.17 eV
N2 at 1.0e-05 Torr: delta_mu_N=-1.81 eV, Ga limit=+0.61 eV
success
```
